Does an isotropic biaxial modulus make Young's modulus isotropic in (001)?

**Question**

I have a tensile strained-silicon layer, surface normal [001], on an oxide. The blanket film is under equal in-plane strain, and its biaxial modulus M does not depend on the in-plane direction. I now want to etch the film into long, narrow bridges, undercut them, and find the stress left in each.

My reasoning was this. M = E/(1 − ν) is the same for every direction in the plane, so the plane is elastically isotropic. I can therefore take ν = 0.278, the value for [100], compute E = M(1 − ν), and use that E for bridges along both [100] and [110]. A colleague says that the two orientations will carry different stresses. How can that be, if M is isotropic?

**Answer**

Your colleague is right. The relation M = E/(1 − ν) does hold at every angle, but it fixes a ratio, and E and ν can both vary while the ratio stays put. To see that they do vary, compare what the two loadings ask of the crystal.

**What the blanket film measures**

Let x, y, z be the cube axes, with z along the film normal. I use linear elasticity and the engineering shear strain γxy = 2εxy. Hooke's law for a cubic crystal reads

σxx = C11 εxx + C12 (εyy + εzz)
σyy = C11 εyy + C12 (εxx + εzz)
σzz = C11 εzz + C12 (εxx + εyy)
σxy = C44 γxy

The top surface is free, so σzz = 0 and

εzz = −(C12/C11)(εxx + εyy).

Add the first two lines of Hooke's law and insert this εzz, then subtract the same two lines, in which case εzz drops out. Together with the shear law, this gives the complete in-plane response:

σxx + σyy = M (εxx + εyy), M = C11 + C12 − 2C12²/C11
σxx − σyy = (C11 − C12)(εxx − εyy)
σxy = C44 γxy

There are three independent moduli. For the blanket film εxx = εyy = ε and γxy = 0, so the last two lines give zero and the first gives σxx = σyy = Mε. An in-plane strain that is equal in all directions has the same components in any rotated in-plane axes, and so does the resulting stress. That is the whole content of "M is isotropic". The loading never excites the two shear responses, and C44 does not appear in M.

The restriction to equal strain matters. If the misfit differs along two in-plane directions, the second or third line comes into play, and even the blanket response depends on how those directions lie in the crystal.

**What a uniaxial pull measures**

Apply a single tensile stress σ along n = (cosθ, sinθ, 0), with θ measured from [100]. Its components are

σxx = σ cos²θ, σyy = σ sin²θ, σxy = σ sinθ cosθ,

and therefore

σxx + σyy = σ, σxx − σyy = σ cos2θ, σxy = (σ/2) sin2θ.

A uniaxial stress is thus an equal biaxial stress plus shear, and the angle decides how the shear is shared between the two shear moduli. The three laws above give the strains:

εxx + εyy = σ/M
εxx − εyy = σ cos2θ/(C11 − C12)
γxy = σ sin2θ/(2C44)

The strain along n is

εnn = εxx cos²θ + εyy sin²θ + γxy sinθ cosθ
 = ½(εxx + εyy) + ½(εxx − εyy) cos2θ + ½γxy sin2θ.

Insert the strains and divide by σ. Since E = σ/εnn,

1/E(θ) = 1/(2M) + cos²2θ/[2(C11 − C12)] + sin²2θ/(4C44).

The biaxial test supplies the first term and says nothing about how the other two compare. Replacing cos²2θ by 1 − sin²2θ collects the angle dependence in one place:

1/E(θ) = S11 − (J/2) sin²2θ
S11 = 1/(2M) + 1/[2(C11 − C12)]
J = 1/(C11 − C12) − 1/(2C44) = (A − 1)/(2C44), A = 2C44/(C11 − C12)

Here S11 is the usual compliance, the strain per unit stress for a pull along a cube axis. A stable crystal has C44 > 0 and C11 > C12, so J vanishes if and only if A = 1. In that case E is the same at every angle. For A > 1 the stiffest in-plane directions are <110>; for A < 1 they are <100>.

**Why E/(1 − ν) cannot reveal this**

Let m be the in-plane direction perpendicular to n, and let ν(θ) = −εmm/εnn. The sum of two perpendicular in-plane normal strains does not change under rotation, so εnn + εmm = εxx + εyy = σ/M. With εnn = σ/E,

εmm = σ/M − σ/E, hence ν(θ) = 1 − E(θ)/M.

Rearranged, this is E(θ)/(1 − ν(θ)) = M. A direction with a larger E has a smaller in-plane ν, by just the amount that keeps the ratio constant. The faulty step in your argument is to carry ν from one direction to another.

There is a second sign of anisotropy. The shear strain in the axes n, m is

γnm = −(εxx − εyy) sin2θ + γxy cos2θ = −(J/2) σ sin4θ.

Away from <100> and <110>, a pure pull also skews an anisotropic film.

**Numbers for silicon**

Take the rough values C11 = 166, C12 = 64 and C44 = 80 GPa. Then

M = 166 + 64 − 2 × 64²/166 = 180.65 GPa
A = 160/102 = 1.569
S11 = 7.670 /TPa, J = 3.554 /TPa

Along [100], 1/E = 7.670 /TPa and E = 130.4 GPa. Along [110], 1/E = 7.670 − 1.777 = 5.893 /TPa and E = 169.7 GPa, which is 30% higher. The in-plane Poisson ratio falls from 0.278 to 0.061, and both pairs return the same M:

130.38/(1 − 0.2783) = 169.70/(1 − 0.0606) = 180.65 GPa (before rounding of ν).

A sharper illustration keeps C11 and C12 fixed and changes C44 alone. These are hypothetical crystals, all with M = 180.65 GPa and E[100] = 130.4 GPa:

C44 = 80 GPa: E[110] = 169.7 GPa
C44 = 51 GPa: E[110] = 130.4 GPa (A = 1)
C44 = 30 GPa: E[110] = 90.1 GPa

No measurement of M could tell them apart.

**The plane matters too**

For a pull along a general unit vector (n1, n2, n3), let P = n1²n2² + n2²n3² + n3²n1². With S12 the transverse compliance and S44 = 1/C44, the strain along the pull gives

1/E = S11(n1⁴ + n2⁴ + n3⁴) + (2S12 + S44)P = S11 − 2JP,

because n1⁴ + n2⁴ + n3⁴ = 1 − 2P and J = S11 − S12 − S44/2. The last identity agrees with the earlier J, since subtracting two normal components of Hooke's law gives S11 − S12 = 1/(C11 − C12).

In a (111) plane n1 + n2 + n3 = 0. Squaring this gives n1n2 + n2n3 + n3n1 = −½. Squaring again gives P + 2n1n2n3(n1 + n2 + n3) = ¼, so P = ¼ for every direction in the plane. There E is isotropic, at 169.7 GPa for these constants, although the crystal is not. In (001), P = ¼ sin²2θ, and the variation remains.

**Your bridges**

Assume that the pads at the two ends stay bonded and rigid, and that the bridge is free on its sides, top and bottom. Its length is then fixed, so it keeps the axial strain ε, while the transverse stresses vanish. The remaining stress, averaged over the width, is E(θ)ε. Away from <100> and <110> the skew γnm would shift one end sideways by γnm L, where L is the bridge length. Rigid pads forbid this, so the bridge also bends, and near its ends the stress varies across the width w by about ±3E|γnm|w/L. That is some ±3% at 22.5° for the dimensions used further down. For ε = 0.8%:

blanket film: 180.65 × 0.008 = 1.445 GPa
[100] bridge: 130.38 × 0.008 = 1.043 GPa
[110] bridge: 169.70 × 0.008 = 1.358 GPa

Your recipe gives 1.043 GPa for both. It is correct for [100] and 23% below the linear-model value for [110].

The released energy differs as well. The blanket stores ½(σxxεxx + σyyεyy) = Mε² = 11.56 MJ/m³, and the bridge stores ½Eε². The fraction released at fixed length is 1 − E/(2M), which is 64% for [100] and 53% for [110]. A ridge still bonded along its base is a different problem, because the base restrains its lateral relaxation.

**How far to trust this for a real layer**

A strain of 0.8% is roughly that of silicon grown on relaxed SiGe with about 20% germanium. I took a thickness t = 50 nm (several times the equilibrium critical thickness for growth at such a strain, so I assume that dislocations have not relaxed the layer), a width w = 200 nm and a length L = 5 µm, with undoped silicon. The neglected effects, relative to the linear bridge stress, are as follows.

*Clamped ends.* Suppose a zone one width long at each end keeps its lateral strain ε; the zone length is an estimate. The zones fill a fraction f = 2w/L = 0.08 of the bridge. For [100] and [110], n and m are equivalent, so εnn = (σnn − νσmm)/E and εmm = (σmm − νσnn)/E. Setting εmm = ε gives σmm = Eε + νσnn, and so εnn = (1 − ν²)σnn/E − νε in the end zones. In the middle εnn = σnn/E. The stress σnn is the same throughout, and the total length is fixed:

(1 − f)σnn/E + f[(1 − ν²)σnn/E − νε] = ε
σnn = Eε (1 + fν)/(1 − fν²)

This raises the stress by 2.9% for [100] and 0.5% for [110]. Both are upper estimates, because lateral relaxation begins right at the clamp and a fully held zone one width long is too generous.

*Surface stress.* A rough 1 N/m on all four faces adds an axial pull per area of 2 × 1 N/m × (1/t + 1/w) = 0.050 GPa, or 4.8% and 3.7%. This force is carried by the surface skin and loads the pads; at fixed length it adds nothing to the stress inside the silicon. There only the lateral pull acts, σmm = −2 × 1 N/m / t and σzz = −2 × 1 N/m / w. Through the Poisson ratios it lowers the axial stress by 1.3% for [100] and about 0.5% for [110]. The sum below keeps the larger figures as a generous bound. The axial term grows nearly as 1/t while t is much less than w, so it is larger in thinner layers.

*Nonlinear elasticity.* I added cubic terms to the strain energy, with the rough third-order constants listed in the numerical output, and minimised it over the free transverse strains. The force per undeformed area changes by +0.6% for [100] and −1.9% for [110].

*Temperature.* A rough softening of 70 ppm/K gives 0.7% when the whole silicon chip warms by 100 K. If the bridge alone warms, its thermal expansion also takes up part of the strain. With a rough 2.6 ppm/K, 100 K lowers the stress by about another 3%, which is not counted here.

The magnitudes add up to 8.9% for [100] and 6.8% for [110]. Even if the first stress were raised and the second lowered by these full amounts, they would be 1.14 and 1.27 GPa, so the order survives for these dimensions.

The assumption of bonded pads needs a separate check, because an etch that undercuts the bridge from its sides can also undercut the exposed pad edges. Consider a wide undercut fringe of length a at each end, still held laterally at strain ε, and neglect the bridge's pull on it. With σnn = 0, the relations above give εnn = −νε, so each fringe shortens by (1 + ν)εa and stretches the bridge by that much. On this estimate the bridge strain rises by the fraction (1 + ν)2a/L. For a = 250 nm this is about 13% for [100] and 11% for [110]. These are upper estimates: the bridge pulls the fringe back, and with a close to w this can cancel about half of the rise or more. What remains can still be as large as the effects above. For these dimensions it raises both stresses and leaves [110] the higher one.

For your design, then, use M for the blanket film and E(θ) for the bridge. If you prefer to start from M, use the ν that belongs to the bridge's own direction. The numerical output below lists the values at intermediate angles.

Table of computed values

```
Rough Si C11, C12, C44 = 166, 64, 80 GPa
S11, S12, S44 = 7.670, -2.134, 12.500 1/TPa
J = 3.554 1/TPa; anisotropy ratio A = 1.569
Biaxial modulus M = 180.65 GPa
Angle (deg), E (GPa), nu, E/(1-nu) (GPa), shear/stress (1/TPa):
   0.0  130.38  0.2783  180.65  0.000
  15.0  138.40  0.2339  180.65  -1.539
  22.5  147.47  0.1837  180.65  -1.777
  30.0  157.80  0.1265  180.65  -1.539
  45.0  169.70  0.0606  180.65  -0.000
E[110]/E[100] = 1.302
Same C11 and C12, varied C44: C44, A, M, E[100], E[110] (GPa; A pure):
  80  1.569  180.65  130.38  169.70
  51  1.000  180.65  130.38  130.38
  30  0.588  180.65  130.38  90.08
(111) plane: E = 169.70 GPa at all angles
Bridge strain = 0.8 %
Thickness, width, length = 50, 200, 5000 nm
Blanket stress = 1.445 GPa
Blanket energy density = 11.56 MJ/m^3
Bridge [100]: stress = 1.043 GPa, energy released = 63.9 %
  Poisson ratio in plane 0.278, along normal 0.278
Bridge [110]: stress = 1.358 GPa, energy released = 53.0 %
  Poisson ratio in plane 0.061, along normal 0.362
[110] stress guessed with [100] Poisson ratio = 1.043 GPa
Error of that guess = -23.2 %
Rough third-order constants (GPa): C111 -800, C112 -450, C123 -60, C144 10, C155 -300, C456 -60
Third-order change of blanket stress = -2.37 %
Rough surface stress = 1.0 N/m; pull per area = 0.050 GPa
End-zone fraction f = 0.080
Rough softening = 70 ppm/K; for 100 K = 0.70 %
Neglected, [100]: third order 0.58 %, ends 2.86 %, surface 4.79 %
  sum of magnitudes with softening = 8.93 %
Neglected, [110]: third order -1.89 %, ends 0.51 %, surface 3.68 %
  sum of magnitudes with softening = 6.79 %
```
